# J above zero does not guarantee a linear Zeeman splitting: a program that tests the result

```python
"""Weak-field Zeeman effect of LS levels with zero or negative Lande g.

Result under test: for H = A L.S + beta (L_z + g_S S_z) with g_S = 2,
the levels 4D1/2 and 5F1 have no linear Zeeman splitting (g = 0), while
6F1/2 splits linearly in inverted order (g = -2/3). The g = 0 levels
still respond in second and third order in the field.

A    : spin-orbit constant of the term (energy), A > 0
beta : Bohr magneton times field (energy);  x = beta / A
L, S : orbital and spin quantum numbers; J, M : total and its z component
The reference side is diagonalization in the uncoupled basis |m_L, m_S>.
Energies inside the functions are in units of A.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def hamiltonian(L, S, M, x, g_spin=2.0):
    """Return the m_S values and the matrix H/A in the block of fixed M."""
    m_s = np.array([m for m in np.arange(-S, S + 1) if abs(M - m) <= L])
    m_l = M - m_s
    diagonal = m_l * m_s + x * (m_l + g_spin * m_s)
    a, b = m_s[:-1], m_l[:-1]
    flip = 0.5 * np.sqrt((S*(S+1) - a*(a+1)) * (L*(L+1) - b*(b-1)))
    return m_s, np.diag(diagonal) + np.diag(flip, 1) + np.diag(flip, -1)


def energies(L, S, M, x, g_spin=2.0):
    return np.linalg.eigvalsh(hamiltonian(L, S, M, x, g_spin)[1])


def lowest(L, S, M, x, g_spin=2.0):
    return energies(L, S, M, x, g_spin)[0]


def lande(L, S, J, g_spin=2.0):
    return 1 + (g_spin-1)*(J*(J+1) + S*(S+1) - L*(L+1)) / (2*J*(J+1))


def stretched_weights(L, S):
    """m_S probabilities for J = M = L-S from J_plus |J,J> = 0."""
    J = L - S
    m_s = np.arange(-S, S + 1)
    weights = [1.0]
    for m in m_s[1:]:
        m_l = J - m
        weights.append(weights[-1] * (S*(S+1) - m*(m-1))
                       / (L*(L+1) - m_l*(m_l+1)))
    weights = np.array(weights)
    return m_s, weights / weights.sum()


def extrapolate(function, x=0.02):
    """Remove the leading x**2 error of a finite-field coefficient."""
    return (4 * function(x / 2) - function(x)) / 3


# Lande formula, interval rule and field-reversal symmetry for many terms
step = 1e-4
zero_levels = []
worst_g_error = 0.0
for L in range(7):
    for S in np.arange(0, 3.5, 0.5):
        for M in np.arange(L + S, 0, -1):
            J_values = np.arange(max(abs(L - S), M), L + S + 1)
            plus = energies(L, S, M, step)
            minus = energies(L, S, M, -step)
            g_numeric = (plus - minus) / (2 * step * M)
            g_formula = lande(L, S, J_values)
            worst_g_error = max(worst_g_error,
                                np.max(np.abs(g_numeric - g_formula)))
            interval = (J_values*(J_values+1) - L*(L+1) - S*(S+1)) / 2
            assert np.allclose(energies(L, S, M, 0), interval, atol=1e-11)
            assert np.allclose(energies(L, S, M, 0.3),
                               energies(L, S, -M, -0.3), atol=1e-11)
            # In the block M, the level J = M is the first one if present
            if J_values[0] == M and abs(g_numeric[0]) < 1e-6:
                zero_levels.append((L, float(S), float(M)))
assert worst_g_error < 1e-6
for S in (1.5, 2.0, 2.5, 3.0):
    assert (int(2*S - 1), S, S - 1) in zero_levels


def level_name(L, S, J):
    j_text = str(int(J)) if J == int(J) else str(int(2*J)) + "/2"
    return str(int(2*S + 1)) + "SPDFGHI"[L] + j_text


# Explicit states and perturbation coefficients of the three levels
cases = [(2, 1.5), (3, 2.0), (3, 2.5)]
results = {}
for L, S in cases:
    J = L - S
    name = level_name(L, S, J)
    m_s, weights = stretched_weights(L, S)
    basis_m_s, matrix = hamiltonian(L, S, J, 0)
    vectors = np.linalg.eigh(matrix)[1]
    assert np.allclose(basis_m_s, m_s)
    assert np.allclose(vectors[:, 0]**2, weights, atol=1e-11)
    # S_z connects the lowest J to J+1 only
    s_z = vectors.T @ np.diag(m_s) @ vectors
    assert abs(s_z[1, 0]) > 0.1 and np.all(np.abs(s_z[2:, 0]) < 1e-11)
    mean_s = weights @ m_s
    mean_s2 = weights @ m_s**2
    mean_l = weights @ (J - m_s)
    coupling = mean_s2 - mean_s**2
    assert abs(coupling - s_z[1, 0]**2) < 1e-11
    g = (mean_l + 2 * mean_s) / J
    slope = (lowest(L, S, J, step) - lowest(L, S, J, -step)) / (2*step)
    assert abs(slope - g * J) < 1e-6
    gap = J + 1
    g_next = lande(L, S, J + 1)
    second = -coupling / gap
    third = J * (g_next - g) * coupling / gap**2

    def even_part(x):
        return (lowest(L, S, J, x) + lowest(L, S, J, -x)
                - 2 * lowest(L, S, J, 0)) / (2 * x**2)

    def odd_part(x):
        return ((lowest(L, S, J, x) - lowest(L, S, J, -x)) / 2
                - g * J * x) / x**3

    assert abs(extrapolate(even_part) - second) < 1e-5
    assert abs(extrapolate(odd_part) - third) < 1e-5
    results[name] = dict(weights=weights, mean_l=mean_l, mean_s=mean_s,
                         mean_s2=mean_s2, coupling=coupling, g=g,
                         g_next=g_next, second=second, third=third)

assert abs(results["4D1/2"]["g"]) < 1e-12
assert abs(results["5F1"]["g"]) < 1e-12
assert abs(results["6F1/2"]["g"] + 2/3) < 1e-12

# M = 0 state of 5F1: the trace of S_z^2 over the level is S(S+1)
coupling_zero = 2 * 3 - 2 * results["5F1"]["mean_s2"]
second_zero = -coupling_zero / 2


def even_part_zero(x):
    return (lowest(3, 2.0, 0, x) - lowest(3, 2.0, 0, 0)) / x**2


assert abs(extrapolate(even_part_zero) - second_zero) < 1e-5

# Worked example with round model parameters
A_eV = 0.01
beta_eV = 1e-4
x0 = beta_eV / A_eV
mu_B_eV = const.physical_constants["Bohr magneton in eV/T"][0]
field_T = beta_eV / mu_B_eV


def split_D(x, g_spin=2.0):
    return lowest(2, 1.5, 0.5, x, g_spin) - lowest(2, 1.5, -0.5, x, g_spin)


def split_F_pair(x, g_spin=2.0):
    return lowest(3, 2.0, 1, x, g_spin) - lowest(3, 2.0, -1, x, g_spin)


def split_F_zero(x):
    pair_mean = (lowest(3, 2.0, 1, x) + lowest(3, 2.0, -1, x)) / 2
    return pair_mean - lowest(3, 2.0, 0, x)


def split_sextet(x):
    return lowest(3, 2.5, 0.5, x) - lowest(3, 2.5, -0.5, x)


growth = [f(2*x0) / f(x0) for f in (split_D, split_F_zero, split_sextet)]
assert np.allclose(growth, [8, 4, 2], rtol=0.01)
assert split_sextet(x0) < 0 < split_D(x0)
cubic_D = 8 * beta_eV**3 / (15 * A_eV**2)
cubic_F = 3 * beta_eV**3 / (5 * A_eV**2)
quadratic_F = beta_eV**2 / (5 * A_eV)
assert abs(A_eV * split_D(x0) / cubic_D - 1) < 0.01
assert abs(A_eV * split_F_pair(x0) / cubic_F - 1) < 0.01
assert abs(A_eV * split_F_zero(x0) / quadratic_F - 1) < 0.01
shift_D = A_eV * (lowest(2, 1.5, 0.5, x0) + lowest(2, 1.5, -0.5, x0)
                  - 2 * lowest(2, 1.5, 0.5, 0)) / 2

# Free-electron spin g factor: the cancellation is no longer exact
g_free = abs(const.physical_constants["electron g factor"][0])
g_D_free = split_D(step, g_free) / step
g_F_free = split_F_pair(step, g_free) / (2 * step)
assert abs(g_D_free - (2 - g_free)) < 1e-6
assert abs(g_F_free - (2 - g_free)) < 1e-6
crossing = brentq(lambda x: split_D(x, g_free), 0.03, 0.12, xtol=1e-12)
crossing_estimate = np.sqrt(15 * (g_free - 2) / 8)
# The estimate omits fifth order and the small change of the cubic term
assert abs(crossing / crossing_estimate - 1) < 0.02

# Diamagnetic energy e^2 B^2 <x^2+y^2> / (8 m), one electron, 1 angstrom^2
area_A2 = 1.0
diamagnetic_eV = (const.e**2 * field_T**2 * area_A2 * const.angstrom**2
                  / (8 * const.m_e) / const.e)
hbar2_over_m = const.hbar**2 / const.m_e / const.e / const.angstrom**2
diamagnetic_from_beta = beta_eV**2 * area_A2 / (2 * hbar2_over_m)
assert abs(diamagnetic_eV / diamagnetic_from_beta - 1) < 1e-6
assert diamagnetic_eV < 0.01 * quadratic_F

print("Largest error of Lande g, all tested levels:", f"{worst_g_error:.1e}")
print("Levels with g=0, J>0, L<=6, S<=3:",
      ", ".join(level_name(*level) for level in sorted(
          zero_levels, key=lambda item: (item[1], item[0], item[2]))))
for name, r in results.items():
    print(name, "state M=J, m_S probabilities from -S to S:",
          " ".join(f"{w:.4f}" for w in r["weights"]))
    print(f"  <L_z> = {r['mean_l']:.4f}, <2S_z> = {2*r['mean_s']:.4f} (hbar)")
    print(f"  g = {r['g'] + 0.0:.4f}, g of next level = {r['g_next']:.4f}")
    print(f"  squared coupling to next level = {r['coupling']:.4f} (hbar^2)")
    print(f"  E2/(beta^2/A) = {r['second']:.4f},",
          f"E3/(beta^3/A^2) = {r['third']:.4f}")
print(f"5F1, M=0: squared coupling = {coupling_zero:.4f} (hbar^2)")
print(f"5F1, M=0: E2/(beta^2/A) = {second_zero:.4f}")
print(f"Spin-orbit constant A = {A_eV:.4f} eV")
print(f"beta = {beta_eV:.6f} eV, field = {field_T:.4f} T")
print(f"beta/A = {x0:.4f}")
print("Diagonalization with g_S = 2:")
print(f"  4D1/2 mean shift = {shift_D:.4e} eV")
print(f"  4D1/2 E(+1/2)-E(-1/2) = {A_eV*split_D(x0):.3e} eV")
print(f"  4D1/2 cubic formula = {cubic_D:.3e} eV")
print(f"  5F1 mean E(+1,-1)-E(0) = {A_eV*split_F_zero(x0):.3e} eV")
print(f"  5F1 quadratic formula = {quadratic_F:.3e} eV")
print(f"  5F1 E(+1)-E(-1) = {A_eV*split_F_pair(x0):.3e} eV")
print(f"  5F1 cubic formula = {cubic_F:.3e} eV")
print(f"  6F1/2 E(+1/2)-E(-1/2) = {A_eV*split_sextet(x0):.4e} eV")
print(f"  6F1/2 linear formula = {results['6F1/2']['g']*beta_eV:.4e} eV")
print("Growth of splitting when the field doubles:")
print(f"  4D1/2 pair: {growth[0]:.3f}")
print(f"  5F1, M=0 from pair: {growth[1]:.3f}")
print(f"  6F1/2 pair: {growth[2]:.3f}")
print(f"Free-electron g_S = {g_free:.6f}")
print(f"  g of 4D1/2 = {g_D_free:.6f}, g of 5F1 = {g_F_free:.6f}")
print(f"  4D1/2 E(+1/2)-E(-1/2) = {A_eV*split_D(x0, g_free):.3e} eV")
print(f"  5F1 E(+1)-E(-1) = {A_eV*split_F_pair(x0, g_free):.3e} eV")
print(f"  4D1/2 second crossing: beta = {A_eV*crossing:.3e} eV")
print(f"  estimate of that beta = {A_eV*crossing_estimate:.3e} eV")
print(f"  field at the crossing = {A_eV*crossing/mu_B_eV:.2f} T")
print(f"Diamagnetic energy, <x^2+y^2> = {area_A2:.1f} angstrom^2:",
      f"{diamagnetic_eV:.2e} eV")
print("OK")
```

It prints:

```
Largest error of Lande g, all tested levels: 1.7e-08
Levels with g=0, J>0, L<=6, S<=3: 4D1/2, 5F1, 6G3/2, 7H2
4D1/2 state M=J, m_S probabilities from -S to S: 0.4000 0.3000 0.2000 0.1000
  <L_z> = 1.0000, <2S_z> = -1.0000 (hbar)
  g = -0.0000, g of next level = 1.2000
  squared coupling to next level = 1.0000 (hbar^2)
  E2/(beta^2/A) = -0.6667, E3/(beta^3/A^2) = 0.2667
5F1 state M=J, m_S probabilities from -S to S: 0.4286 0.2857 0.1714 0.0857 0.0286
  <L_z> = 2.0000, <2S_z> = -2.0000 (hbar)
  g = 0.0000, g of next level = 1.0000
  squared coupling to next level = 1.2000 (hbar^2)
  E2/(beta^2/A) = -0.6000, E3/(beta^3/A^2) = 0.3000
6F1/2 state M=J, m_S probabilities from -S to S: 0.2857 0.2381 0.1905 0.1429 0.0952 0.0476
  <L_z> = 1.3333, <2S_z> = -1.6667 (hbar)
  g = -0.6667, g of next level = 1.0667
  squared coupling to next level = 2.2222 (hbar^2)
  E2/(beta^2/A) = -1.4815, E3/(beta^3/A^2) = 0.8560
5F1, M=0: squared coupling = 1.6000 (hbar^2)
5F1, M=0: E2/(beta^2/A) = -0.8000
Spin-orbit constant A = 0.0100 eV
beta = 0.000100 eV, field = 1.7276 T
beta/A = 0.0100
Diagonalization with g_S = 2:
  4D1/2 mean shift = -6.6666e-07 eV
  4D1/2 E(+1/2)-E(-1/2) = 5.333e-09 eV
  4D1/2 cubic formula = 5.333e-09 eV
  5F1 mean E(+1,-1)-E(0) = 2.000e-07 eV
  5F1 quadratic formula = 2.000e-07 eV
  5F1 E(+1)-E(-1) = 6.000e-09 eV
  5F1 cubic formula = 6.000e-09 eV
  6F1/2 E(+1/2)-E(-1/2) = -6.6650e-05 eV
  6F1/2 linear formula = -6.6667e-05 eV
Growth of splitting when the field doubles:
  4D1/2 pair: 7.998
  5F1, M=0 from pair: 3.999
  6F1/2 pair: 1.998
Free-electron g_S = 2.002319
  g of 4D1/2 = -0.002319, g of 5F1 = -0.002319
  4D1/2 E(+1/2)-E(-1/2) = -2.266e-07 eV
  5F1 E(+1)-E(-1) = -4.578e-07 eV
  4D1/2 second crossing: beta = 6.584e-04 eV
  estimate of that beta = 6.594e-04 eV
  field at the crossing = 11.37 T
Diamagnetic energy, <x^2+y^2> = 1.0 angstrom^2: 6.56e-10 eV
OK
```
